**Heat budget for melting silicon from 300 K**

On reaching its melting temperature Tm, crystalline silicon has received the share h_s/(h_s+L) of the heat needed for complete melting, about 42% with the rough parameters used. Here h_s is the sensible heat from the starting temperature T0 to Tm, L is the latent heat, q is the heat supplied per mass, and f = (q−h_s)/L is the melted fraction during melting. The program asserts that the series for h_s agrees with quadrature of the Debye-based heat capacity, and that maximizing entropy at fixed enthalpy gives this f at Tm. It also compares formulas for the onset and completion of melting in an insulated 100 nm film with a resolved enthalpy calculation. A second resolved calculation adds an oxide substrate and compares its heat uptake with a ramp-and-hold formula. The output shows that the oxide loss is about as large as the film's latent heat, while the share of absorbed energy delivered by surface onset is about 43%. Further printed estimates cover reflectivity, kinetic superheating, an amorphous film, other starting temperatures and copper.

## Numerical verification

```python
# Result under test: crystalline silicon that has just reached its melting
# temperature Tm has received only the share h_s/(h_s+L) of the heat needed
# to melt it completely; its equilibrium melted fraction is then zero.
# h_s: sensible heat from T0 to Tm, L: latent heat (both J/kg).
# Afterwards the melted fraction is f = (q-h_s)/L, q being the heat per mass.
# A film of thickness d heated from above by absorbed flux J tests the budget
# with temperature gradients and with heat loss into an oxide substrate.
# Material parameters are rough typical values. SI units are used internally.
import numpy as np
from scipy.constants import R, sigma
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

T0, Tm = 300.0, 1687.0
molar_mass = 28.0855e-3
debye_T, anharm = 640.0, 1.0e-4
L = 1.8e6
c_liq = 1000.0
rho, d = 2330.0, 100e-9
k_sol, k_liq = 25.0, 50.0
k_ox, C_ox, d_ox = 1.5, 2.2e6, 1e-6
J = 4e10
classical_c = 3 * R / molar_mass


def cp_solid(T):
    x = debye_T / T
    integral = quad(lambda y: y**4 / (4 * np.sinh(y / 2)**2), 0, x)[0]
    return classical_c * 3 * integral / x**3 * (1 + anharm * T)


nodes = np.geomspace(10.0, 4000.0, 300)
cp_nodes = np.array([cp_solid(T) for T in nodes])
H = CubicSpline(nodes, cp_nodes).antiderivative()
S = CubicSpline(nodes, cp_nodes / nodes).antiderivative()


def h_solid(T):
    return H(T) - H(T0)


h_s = float(h_solid(Tm))
share = h_s / (h_s + L)

# Sensible heat: high-temperature expansion against quadrature of c_p.
harmonic = ((Tm - T0) - debye_T**2 / 20 * (1 / T0 - 1 / Tm)
            + debye_T**4 / 1680 * (1 / T0**3 - 1 / Tm**3))
correction = anharm * ((Tm**2 - T0**2) / 2
                       - debye_T**2 / 20 * np.log(Tm / T0)
                       + debye_T**4 / 1120 * (1 / T0**2 - 1 / Tm**2))
h_series = classical_c * (harmonic + correction)
h_quad = quad(cp_solid, T0, Tm)[0]
assert abs(h_series / h_quad - 1) < 1e-3
assert abs(h_s / h_quad - 1) < 1e-5
assert h_s < L
h_from_cold = float(H(Tm) - H(10.0))
assert h_from_cold < L


# Equilibrium at fixed enthalpy: maximize entropy over the melted fraction.
def mixture_temperature(f, q):
    def excess(T):
        liquid = h_s + L + c_liq * (T - Tm)
        return (1 - f) * h_solid(T) + f * liquid - q
    return brentq(excess, 100.0, 3900.0)


def mixture_entropy(f, q):
    T = mixture_temperature(f, q)
    s_liquid = S(Tm) + L / Tm + c_liq * np.log(T / Tm)
    return float((1 - f) * S(T) + f * s_liquid)


entropy_results = []
for added in (0.3, 0.6, 0.9):
    q = h_s + added * L
    best = minimize_scalar(lambda f: -mixture_entropy(f, q),
                           bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-7})
    T_best = mixture_temperature(best.x, q)
    assert abs(best.x - added) < 1e-4
    assert abs(T_best - Tm) < 0.5
    entropy_results.append((added, best.x, T_best))
for trial in (0.01, 0.05, 0.2, 0.5):
    assert mixture_entropy(trial, h_s) < mixture_entropy(0.0, h_s)

# Enthalpy-to-temperature table used by the resolved film calculation.
T_table = np.linspace(T0, Tm, 400)
h_table = np.append(h_solid(T_table),
                    [h_s + L, h_s + L + c_liq * 3000.0])
T_table = np.append(T_table, [Tm, Tm + 3000.0])


def heat_film(with_oxide, cell):
    """Heat a film from above until every cell has melted."""
    n = round(d / cell)
    h = np.zeros(n)
    T_ox = np.full(round(d_ox / cell), T0)
    flow = np.zeros(n + 1)
    flow[0] = J
    flow_ox = np.zeros(len(T_ox) + 1)
    dt = 0.4 * cell**2 * rho * c_liq / k_liq
    onset, melted_at_budget = None, None
    for step in range(1, 400000):
        T = np.interp(h, h_table, T_table)
        liquid = np.minimum(np.maximum((h - h_s) / L, 0), 1)
        resist = 1 / (k_sol + (k_liq - k_sol) * liquid)
        flow[1:-1] = (2 * (T[:-1] - T[1:])
                      / (cell * (resist[:-1] + resist[1:])))
        if with_oxide:
            flow[-1] = (2 * (T[-1] - T_ox[0])
                        / (cell * (resist[-1] + 1 / k_ox)))
            flow_ox[0] = flow[-1]
            flow_ox[1:-1] = k_ox * (T_ox[:-1] - T_ox[1:]) / cell
            T_ox += dt / (C_ox * cell) * (flow_ox[:-1] - flow_ox[1:])
        h += dt / (rho * cell) * (flow[:-1] - flow[1:])
        time = step * dt
        if onset is None and h[0] >= h_s:
            onset = time
        if melted_at_budget is None and J * time >= rho * d * h_s:
            fraction = np.minimum(np.maximum((h - h_s) / L, 0), 1)
            melted_at_budget = float(fraction.mean())
        if h[-1] >= h_s + L and h.min() >= h_s + L:
            loss = float(C_ox * cell * np.sum(T_ox - T0))
            return onset, time, melted_at_budget, loss
    raise RuntimeError("film did not melt completely")


mass_area = rho * d
ideal_on = mass_area * h_s / J
ideal_end = mass_area * (h_s + L) / J
surface_lead = J * d / (3 * k_sol)
mean_superheat = J * d / (2 * k_liq)
pred_on = mass_area * (h_s - cp_solid(Tm) * surface_lead) / J
pred_end = mass_area * (h_s + L + c_liq * mean_superheat) / J
iso_on, iso_end, iso_melted, _ = heat_film(False, 5e-9)
assert abs(iso_on / pred_on - 1) < 0.01
assert abs(iso_end / pred_end - 1) < 0.005
assert iso_melted < 0.05

ox_on, ox_end, _, ox_loss = heat_film(True, 5e-9)
coarse_on, coarse_end, _, _ = heat_film(True, 10e-9)
assert abs(coarse_on / ox_on - 1) < 0.02
assert abs(coarse_end / ox_end - 1) < 0.02
effusivity = np.sqrt(k_ox * C_ox)
loss_formula = (4 * effusivity * (Tm - T0)
                / (3 * np.sqrt(np.pi) * ox_on)
                * (ox_end**1.5 - (ox_end - ox_on)**1.5))
# The formula idealizes the interface history as a linear ramp and a hold.
assert abs(loss_formula / ox_loss - 1) < 0.10
assert ox_on / ox_end < 0.5

# Sizes of further effects, and other starting conditions.
speed = d / (ox_end - ox_on)
kinetic_slope = 10.0
kinetic_T = kinetic_slope * speed
radiation_ratio = sigma * Tm**4 / J
R_solid, R_liquid = 0.6, 0.7
incident_on = J * ox_on / (1 - R_solid)
incident_end = incident_on + J * (ox_end - ox_on) / (1 - R_liquid)
T_am, gap_am = 1450.0, 0.42e6
h_am = float(h_solid(T_am))
L_am = h_s + L - c_liq * (Tm - T_am) - gap_am - h_am
h_700 = float(H(Tm) - H(700.0))
Tm_cu, L_cu = 1358.0, 13e3
h_cu = 3 * R * (Tm_cu - T0)

MJ, NS, FL = 1e-6, 1e9, 0.1
print(f"Start and melting temperature: {T0:.0f}, {Tm:.0f} K")
print(f"Molar mass: {molar_mass*1e3:.4f} g/mol")
print(f"Debye temperature: {debye_T:.0f} K; slope a: {anharm:.1e} 1/K")
print(f"c_p solid at T0, Tm: {cp_solid(T0)/1e3:.3f}, "
      f"{cp_solid(Tm)/1e3:.3f} J/(g K)")
print(f"Classical 3R/M: {classical_c/1e3:.3f} J/(g K)")
print(f"Classical sensible heat: {classical_c*(Tm-T0)*MJ:.3f} kJ/g")
print(f"Sensible heat, quadrature: {h_quad*MJ:.4f} kJ/g")
print(f"Sensible heat, series: {h_series*MJ:.4f} kJ/g")
print(f"Latent heat: {L*MJ:.2f} kJ/g")
print(f"Total heat to complete melting: {(h_s+L)*MJ:.3f} kJ/g")
print(f"Share paid on reaching Tm: {100*share:.1f} %")
print(f"Ratio total/sensible: {1+L/h_s:.3f}")
for added, found, T_found in entropy_results:
    print(f"Added {added:.1f} L: entropy maximum at f = {found:.5f}, "
          f"T = {T_found:.2f} K")
print(f"Film thickness: {d*1e9:.0f} nm; density: {rho/1e3:.2f} g/cm3")
print(f"Absorbed flux: {J*1e-10:.1f} MW/cm2")
print(f"k solid, liquid, oxide: {k_sol:.0f}, {k_liq:.0f}, "
      f"{k_ox:.1f} W/(m K)")
print(f"c_p liquid: {c_liq/1e3:.2f} J/(g K)")
print(f"Oxide heat capacity: {C_ox*MJ:.1f} J/(cm3 K); "
      f"thickness: {d_ox*1e9:.0f} nm")
print(f"Ideal sensible fluence: {mass_area*h_s*FL:.1f} mJ/cm2")
print(f"Ideal latent fluence: {mass_area*L*FL:.1f} mJ/cm2")
print(f"Ideal total fluence: {mass_area*(h_s+L)*FL:.1f} mJ/cm2")
print(f"Ideal onset, completion: {ideal_on*NS:.2f}, "
      f"{ideal_end*NS:.2f} ns")
print(f"Surface lead over mean: {surface_lead:.1f} K")
print(f"Mean liquid superheat at end: {mean_superheat:.1f} K")
print(f"Insulated onset, formula/resolved: {pred_on*NS:.2f}, "
      f"{iso_on*NS:.2f} ns")
print(f"Insulated end, formula/resolved: {pred_end*NS:.2f}, "
      f"{iso_end*NS:.2f} ns")
print(f"Melted when sensible budget is spent: {100*iso_melted:.2f} %")
print(f"On oxide, onset and end: {ox_on*NS:.2f}, {ox_end*NS:.2f} ns")
print(f"On oxide, 10 nm cells: {coarse_on*NS:.2f}, "
      f"{coarse_end*NS:.2f} ns")
print(f"On oxide, absorbed at onset: {J*ox_on*FL:.1f} mJ/cm2")
print(f"On oxide, absorbed at end: {J*ox_end*FL:.1f} mJ/cm2")
print(f"On oxide, share absorbed at onset: {100*ox_on/ox_end:.1f} %")
print(f"Oxide loss at end, resolved: {ox_loss*FL:.1f} mJ/cm2")
print(f"Oxide loss at end, formula: {loss_formula*FL:.1f} mJ/cm2")
print(f"Oxide loss / film latent heat: {ox_loss/(mass_area*L):.2f}")
print(f"Mean melt-front speed: {speed:.2f} m/s")
print(f"Kinetic slope: {kinetic_slope:.0f} K/(m/s); "
      f"superheat: {kinetic_T:.0f} K")
print(f"Kinetic superheat energy / L: "
      f"{100*cp_solid(Tm)*kinetic_T/L:.1f} %")
print(f"Black-body radiation / absorbed flux: {radiation_ratio:.1e}")
print(f"Reflectivity solid, liquid: {R_solid:.1f}, {R_liquid:.1f}")
print(f"Incident fluence at onset, end: {incident_on*FL:.0f}, "
      f"{incident_end*FL:.0f} mJ/cm2")
print(f"Amorphous Tm: {T_am:.0f} K; stored heat: {gap_am*MJ:.2f} kJ/g")
print(f"Amorphous sensible, latent: {h_am*MJ:.2f}, {L_am*MJ:.2f} kJ/g")
print(f"Amorphous share at its Tm: {100*h_am/(h_am+L_am):.1f} %")
print(f"Sensible heat from 10 K: {h_from_cold*MJ:.3f} kJ/g")
print(f"Share from 10 K: {100*h_from_cold/(h_from_cold+L):.1f} %")
print(f"Sensible heat from 700 K: {h_700*MJ:.3f} kJ/g")
print(f"Share from 700 K: {100*h_700/(h_700+L):.1f} %")
print(f"Copper Tm: {Tm_cu:.0f} K; latent heat: {L_cu/1e3:.0f} kJ/mol")
print(f"Copper classical sensible heat: {h_cu/1e3:.1f} kJ/mol")
print(f"Copper share at Tm: {100*h_cu/(h_cu+L_cu):.0f} %")
print("all assertions hold")
```

Output:

```
Start and melting temperature: 300, 1687 K
Molar mass: 28.0855 g/mol
Debye temperature: 640 K; slope a: 1.0e-04 1/K
c_p solid at T0, Tm: 0.736, 1.031 J/(g K)
Classical 3R/M: 0.888 J/(g K)
Classical sensible heat: 1.232 kJ/g
Sensible heat, quadrature: 1.3044 kJ/g
Sensible heat, series: 1.3046 kJ/g
Latent heat: 1.80 kJ/g
Total heat to complete melting: 3.104 kJ/g
Share paid on reaching Tm: 42.0 %
Ratio total/sensible: 2.380
Added 0.3 L: entropy maximum at f = 0.30000, T = 1687.00 K
Added 0.6 L: entropy maximum at f = 0.60000, T = 1687.00 K
Added 0.9 L: entropy maximum at f = 0.90000, T = 1687.00 K
Film thickness: 100 nm; density: 2.33 g/cm3
Absorbed flux: 4.0 MW/cm2
k solid, liquid, oxide: 25, 50, 1.5 W/(m K)
c_p liquid: 1.00 J/(g K)
Oxide heat capacity: 2.2 J/(cm3 K); thickness: 1000 nm
Ideal sensible fluence: 30.4 mJ/cm2
Ideal latent fluence: 41.9 mJ/cm2
Ideal total fluence: 72.3 mJ/cm2
Ideal onset, completion: 7.60, 18.08 ns
Surface lead over mean: 53.3 K
Mean liquid superheat at end: 40.0 K
Insulated onset, formula/resolved: 7.28, 7.30 ns
Insulated end, formula/resolved: 18.32, 18.31 ns
Melted when sensible budget is spent: 1.24 %
On oxide, onset and end: 12.33, 28.86 ns
On oxide, 10 nm cells: 12.38, 28.84 ns
On oxide, absorbed at onset: 49.3 mJ/cm2
On oxide, absorbed at end: 115.4 mJ/cm2
On oxide, share absorbed at onset: 42.7 %
Oxide loss at end, resolved: 42.2 mJ/cm2
Oxide loss at end, formula: 42.7 mJ/cm2
Oxide loss / film latent heat: 1.01
Mean melt-front speed: 6.05 m/s
Kinetic slope: 10 K/(m/s); superheat: 61 K
Kinetic superheat energy / L: 3.5 %
Black-body radiation / absorbed flux: 1.1e-05
Reflectivity solid, liquid: 0.6, 0.7
Incident fluence at onset, end: 123, 344 mJ/cm2
Amorphous Tm: 1450 K; stored heat: 0.42 kJ/g
Amorphous sensible, latent: 1.06, 1.38 kJ/g
Amorphous share at its Tm: 43.4 %
Sensible heat from 10 K: 1.418 kJ/g
Share from 10 K: 44.1 %
Sensible heat from 700 K: 0.965 kJ/g
Share from 700 K: 34.9 %
Copper Tm: 1358 K; latent heat: 13 kJ/mol
Copper classical sensible heat: 26.4 kJ/mol
Copper share at Tm: 67 %
all assertions hold
```
